**Vacancy t2 level at Gamma and at the quarter point**

The program tests that a vacancy t2 level in a simple cubic supercell is threefold at K = 0 and splits into a1 + e at K = (1/4,1/4,1/4) with all atoms at ideal sites. K is in units of 2π/L, L is the supercell edge, and w is the xy hopping to the image at (1,1,0). It asserts the little groups, the characters of the computed eigenvectors, and the leading-shell splitting −12w in a randomly chosen symmetric hopping model. Levels from zeros of the host Green function are asserted to agree with direct diagonalization of cells with 63 and 215 atoms. In the silicon-like model the splitting E(a1) − E(e) is −0.060 eV for 64 sites and vanishes as the cell grows. It is also absent at the bcc point P. The 64-site value is not a pure t2 splitting, because the a1 state there is strongly mixed with a nearby fully symmetric vacancy level. One quarter point gives unequal forces on the four neighbours, while the star average makes them equal. The omitted hopping between these neighbours raises the t2 level at K = 0 by about 0.6 eV to first order, so the energies are not predictions for silicon. The first-order change of E(a1) − E(e) is no guide to the true change, because it ignores the coupling between the two a1 levels.

## Program and output

```python
# Result under test: a vacancy t2 level in a simple cubic supercell is threefold
# degenerate at K=0 but splits into a1 + e at K=(1/4,1/4,1/4), without distortion.
# K: wavevector in units of 2 pi/L; L = n*a: supercell edge; a: host lattice constant.
# Host: diamond lattice, orbitals s, px, py, pz, s*; energies in eV, valence top = 0.
# Positions are in units of a/4. The vacancy sits at the origin.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq

A_NM = 0.543                       # rough silicon lattice constant
UNIT_NM = A_NM / 4
SS, SP, XP, PPS, PPP = -2.08, 2.48, 2.33, 2.72, -0.72   # rounded hoppings
E_S, E_X = -4.2, 6.7
E_P = 4 * (PPS + 2 * PPP) / 3      # puts the valence top at zero
ONSITE = np.diag([E_S, E_P, E_P, E_P, E_X])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
GAMMA = np.zeros(3)
QUARTER = np.full(3, 0.25)
CORNER = np.full(3, 0.5)


def hopping(d):
    """Two-centre block from an atom to its neighbour at d, inverse-square scaling."""
    length = np.sqrt(d @ d)
    u = d / length
    t = np.zeros((5, 5))
    t[0, 0] = SS
    t[0, 1:4], t[1:4, 0] = SP * u, -SP * u
    t[4, 1:4], t[1:4, 4] = XP * u, -XP * u
    t[1:4, 1:4] = PPP * np.eye(3) + (PPS - PPP) * np.outer(u, u)
    return t * 3 / length**2


# ---------- group theory ----------
TD = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            op = np.zeros((3, 3))
            for row in range(3):
                op[row, perm[row]] = signs[row]
            TD.append(op)


def in_reciprocal(g, lattice):
    m = np.rint(g).astype(int)
    if np.abs(g - m).max() > 1e-9:
        return False
    if lattice == "bcc":
        return m.sum() % 2 == 0
    if lattice == "fcc":
        return len(set(m % 2)) == 1
    return True


def little_group(K, lattice="sc"):
    return [R for R in TD if in_reciprocal(R @ K - K, lattice)]


orders = [len(little_group(GAMMA)), len(little_group(QUARTER)),
          len(little_group(CORNER)), len(little_group(QUARTER, "fcc")),
          len(little_group(CORNER, "bcc"))]
assert orders == [24, 6, 24, 6, 24]
assert not any(in_reciprocal(-R @ QUARTER - QUARTER, "sc") for R in TD)
c3v = little_group(QUARTER)
e_character = {3: 2, 0: -1, 1: 0}
mult = [np.mean([np.trace(R) for R in c3v]),
        np.mean([np.trace(R) * np.linalg.det(R) for R in c3v]),
        np.mean([np.trace(R) * e_character[int(np.trace(R))] for R in c3v])]
assert np.allclose(mult, [1, 0, 1])


def singlet_minus_pair(levels):
    s = np.sort(levels)
    if s[1] - s[0] < s[2] - s[1]:
        return s[2] - (s[0] + s[1]) / 2, s[1] - s[0]
    return s[0] - (s[1] + s[2]) / 2, s[2] - s[1]


# ---------- general symmetric hopping between t2 Wannier functions ----------
rng = np.random.default_rng(4)
images = [R for R in itertools.product(range(-2, 3), repeat=3) if np.dot(R, R) <= 4]
raw = {R: rng.normal(size=(3, 3)) for R in images}
hop = {}
for R in images:
    total = np.zeros((3, 3))
    for g in TD:
        gr = tuple(np.rint(g @ np.array(R)).astype(int))
        minus = tuple(-x for x in gr)
        total += g.T @ raw[gr] @ g + (g.T @ raw[minus] @ g).T
    hop[R] = total / 48


def wannier_levels(K, max_square=4):
    h = sum(hop[R] * np.exp(2j * np.pi * np.dot(K, R))
            for R in images if np.dot(R, R) <= max_square)
    assert np.allclose(h, h.conj().T)
    return np.linalg.eigvalsh(h)


assert np.ptp(wannier_levels(GAMMA)) < 1e-10
assert np.ptp(wannier_levels(QUARTER, 1)) < 1e-10
w_random = hop[(1, 1, 0)][0, 1]
split_random, pair_gap = singlet_minus_pair(wannier_levels(QUARTER))
assert pair_gap < 1e-10 and abs(split_random + 12 * w_random) < 1e-10
assert abs(split_random) > 1e-3


# ---------- host bands and Green function of the removed site ----------
def host_bands(q):
    """q: array of wavevectors in units of 2 pi/a."""
    h = np.zeros((len(q), 10, 10), complex)
    h[:, :5, :5] = ONSITE
    h[:, 5:, 5:] = ONSITE
    for d in BONDS:
        phase = np.exp(2j * np.pi * (q @ d) / 4)
        h[:, :5, 5:] += phase[:, None, None] * hopping(d.astype(float))
    h[:, 5:, :5] = h[:, :5, 5:].conj().transpose(0, 2, 1)
    return np.linalg.eigh(h)


line = np.zeros((201, 3))
line[:, 0] = np.linspace(0, 1, 201)
line_levels = host_bands(line)[0]
assert abs(line_levels[0, 3]) < 1e-9
gap = line_levels[:, 4].min()
assert 0.8 < gap < 1.5

P_X = np.array([[0, 1, 0, 0, 0.0]])
E_VEC = np.array([[0, 1, -1, 0, 0]]) / np.sqrt(2)
A1_VECS = np.array([[1, 0, 0, 0, 0], [0, 0, 0, 0, 1],
                    [0, 3**-0.5, 3**-0.5, 3**-0.5, 0]])


def folded_host(n, K, lattice="sc"):
    m = np.array(list(itertools.product(range(2 * n), repeat=3)))
    if lattice == "bcc":
        m = m[m.sum(axis=1) % 2 == 0]
    if lattice == "fcc":
        m = m[(m % 2 == m[:, :1] % 2).all(axis=1)]
    levels, vecs = host_bands((m + K) / n)
    return levels.ravel(), vecs[:, :5, :].transpose(1, 0, 2).reshape(5, -1), len(m)


def vacancy_root(levels, site_amp, sector):
    """Highest zero of the site Green function in the gap, in one symmetry sector."""
    amp = sector @ site_amp
    coupled = levels[(np.abs(amp)**2).sum(axis=0) > 1e-6]
    low = coupled[coupled < gap / 2].max()
    high = coupled[coupled > gap / 2].min()

    def top_eigenvalue(energy):
        return np.linalg.eigvalsh((amp / (energy - levels)) @ amp.conj().T)[-1]
    return brentq(top_eigenvalue, low + 1e-10, high - 1e-10, xtol=1e-12)


def quarter_roots(n, K=QUARTER, lattice="sc"):
    levels, amp, count = folded_host(n, K, lattice)
    cross = (E_VEC @ amp / (gap / 2 - levels)) @ (A1_VECS @ amp).conj().T
    assert np.abs(cross).max() / count < 1e-9
    return (vacancy_root(levels, amp, A1_VECS), vacancy_root(levels, amp, E_VEC), count)


table = {}
for n in (2, 3, 4, 6, 8, 10):
    levels, amp, count = folded_host(n, GAMMA)
    a1, e, _ = quarter_roots(n)
    table[n] = (count, vacancy_root(levels, amp, P_X), a1, e)
splits = {n: row[2] - row[3] for n, row in table.items()}
assert abs(splits[2]) > 0.01
assert abs(splits[10]) < 0.3 * abs(splits[2])
corner_a1, corner_e, _ = quarter_roots(2, CORNER)
bcc_a1, bcc_e, bcc_sites = quarter_roots(4, CORNER, "bcc")
fcc_a1, fcc_e, fcc_sites = quarter_roots(4, QUARTER, "fcc")
assert abs(corner_a1 - corner_e) < 1e-7 and abs(bcc_a1 - bcc_e) < 1e-7
assert abs(fcc_a1 - fcc_e) > 1e-3


# ---------- explicit supercell with one atom removed ----------
class Supercell:
    def __init__(self, n):
        self.edge = 4 * n
        fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
        corners = 4 * np.array(list(itertools.product(range(n), repeat=3)))
        a_sites = (corners[:, None] + fcc).reshape(-1, 3)
        a_sites = a_sites[a_sites.any(axis=1)]
        b_sites = (corners[:, None] + fcc + 1).reshape(-1, 3) % self.edge
        self.sites = np.vstack([a_sites, b_sites])
        self.index = {tuple(r): i for i, r in enumerate(self.sites)}
        self.links = [(i, self.find(r + d), d.astype(float))
                      for i, r in enumerate(a_sites) for d in BONDS]
        self.near = [self.find(d) for d in BONDS]

    def find(self, r):
        return self.index[tuple(np.rint(r).astype(int) % self.edge)]

    def matrix(self, K, moves=None):
        moves = moves or {}
        h = np.kron(np.eye(len(self.sites)), ONSITE).astype(complex)
        for i, j, d in self.links:
            bond = d + moves.get(j, 0) - moves.get(i, 0)
            block = hopping(bond) * np.exp(2j * np.pi * (K @ d) / self.edge)
            h[5*i:5*i+5, 5*j:5*j+5] += block
            h[5*j:5*j+5, 5*i:5*i+5] += block.conj().T
        return h

    def operator(self, R, K):
        orbital = np.eye(5)
        orbital[1:4, 1:4] = R
        g = R @ K - K
        D = np.zeros((5 * len(self.sites),) * 2, complex)
        for i, r in enumerate(self.sites):
            j = self.find(R @ r)
            phase = np.exp(2j * np.pi * (g @ self.sites[j]) / self.edge)
            D[5*j:5*j+5, 5*i:5*i+5] = phase * orbital
        return D


def matching(levels, root, degeneracy):
    found = np.where(np.abs(levels - root) < 1e-6)[0]
    assert len(found) == degeneracy
    return found


big = Supercell(3)
matching(eigvalsh(big.matrix(GAMMA)), table[3][1], 3)
big_quarter = eigvalsh(big.matrix(QUARTER))
matching(big_quarter, table[3][2], 1)
matching(big_quarter, table[3][3], 2)

cell = Supercell(2)
h_gamma, h_quarter = cell.matrix(GAMMA), cell.matrix(QUARTER)
lev_g, vec_g = eigh(h_gamma)
lev_q, vec_q = eigh(h_quarter)
t2 = matching(lev_g, table[2][1], 3)
a1_state = matching(lev_q, table[2][2], 1)
e_states = matching(lev_q, table[2][3], 2)
for signs in itertools.product([1, -1], repeat=3):
    star_levels = eigvalsh(cell.matrix(QUARTER * np.array(signs)))
    assert np.allclose(star_levels, lev_q, atol=1e-8)


def character(vectors, D):
    return np.trace(vectors.conj().T @ D @ vectors).real


for R in TD:
    D = cell.operator(R, GAMMA)
    assert np.abs(D @ h_gamma - h_gamma @ D).max() < 1e-9
    assert abs(character(vec_g[:, t2], D) - np.trace(R)) < 1e-6
measured = {}
for R in c3v:
    D = cell.operator(R, QUARTER)
    assert np.abs(D @ h_quarter - h_quarter @ D).max() < 1e-9
    pair = (character(vec_q[:, a1_state], D), character(vec_q[:, e_states], D))
    assert np.allclose(pair, (1, e_character[int(np.trace(R))]), atol=1e-6)
    measured[int(np.trace(R))] = pair
outside = next(R for R in TD if not in_reciprocal(R @ QUARTER - QUARTER, "sc"))
D = cell.operator(outside, GAMMA)
assert np.abs(D @ h_quarter - h_quarter @ D).max() > 0.1


# ---------- band filling and forces on the four neighbours ----------
def filling(levels, electrons):
    occ = np.zeros(len(levels))
    start = 0
    while electrons > 1e-12:
        stop = start + 1
        while stop < len(levels) and levels[stop] - levels[start] < 1e-6:
            stop += 1
        used = min(electrons, 2 * (stop - start))
        occ[start:stop] = used / (stop - start)
        electrons -= used
        start = stop
    return occ


OUT = BONDS / np.sqrt(3)
STEP = 1e-3


def radial_forces(K, electrons):
    levels, vecs = eigh(cell.matrix(K))
    rho = (vecs * filling(levels, electrons)) @ vecs.conj().T
    result = []
    for site, u in zip(cell.near, OUT):
        dh = cell.matrix(K, {site: STEP * u}) - cell.matrix(K, {site: -STEP * u})
        result.append(-np.sum(rho.T * dh).real / (2 * STEP * UNIT_NM))
    return np.array(result)


neutral = 4 * len(cell.sites)
force_one = radial_forces(QUARTER, neutral)
force_empty = radial_forces(QUARTER, neutral - 2)
force_star = np.mean([radial_forces(d / 4, neutral) for d in BONDS], axis=0)
force_gamma = radial_forces(GAMMA, neutral)
trig_neutral = force_one[0] - force_one[1:].mean()
trig_empty = force_empty[0] - force_empty[1:].mean()
assert np.ptp(force_one[1:]) < 1e-5 and abs(trig_neutral) > 1e-3
assert np.ptp(force_star) < 1e-5 and np.ptp(force_gamma) < 1e-5
band_energy = []
for sign in (1, -1):
    lv = eigvalsh(cell.matrix(QUARTER, {cell.near[0]: sign * STEP * OUT[0]}))
    band_energy.append(lv @ filling(lv, neutral))
slope_force = -(band_energy[0] - band_energy[1]) / (2 * STEP * UNIT_NM)
assert abs(slope_force - force_one[0]) < 1e-3 * max(1, abs(force_one[0]))
occ_q = filling(lev_q, neutral)


# ---------- genuine distortions at Gamma ----------
def displaced_t2(directions, picometres):
    size = picometres * 1e-3 / UNIT_NM
    moves = {s: size * np.array(u) for s, u in zip(cell.near, directions)}
    return eigvalsh(cell.matrix(GAMMA, moves))[t2]


trigonal = [OUT[0]]
trig = {}
for pm in (-10, -1, 1, 10):
    trig[pm], residual = singlet_minus_pair(displaced_t2(trigonal, pm))
    assert residual < 1e-8
assert abs(trig[1] + trig[-1]) < 0.1 * abs(trig[1] - trig[-1])
r2 = 2**-0.5
pairing = [[-r2, -r2, 0], [-r2, r2, 0], [r2, -r2, 0], [r2, r2, 0]]
tetra, residual = singlet_minus_pair(displaced_t2(pairing, 10))
assert residual < 1e-8
breathing = displaced_t2(OUT, 10).mean() - table[2][1]

# ---------- sizes of neglected effects ----------
SO_VALENCE = 0.04                  # rough valence spin-orbit splitting, eV
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = np.zeros((10, 10), complex)
for k in range(3):
    L_k = np.zeros((5, 5), complex)
    i, j = (k + 1) % 3, (k + 2) % 3
    L_k[1 + i, 1 + j], L_k[1 + j, 1 + i] = -1j, 1j
    spin_orbit += (2 * SO_VALENCE / 3) * np.kron(L_k, pauli[k] / 2)
so_levels = eigvalsh(np.kron(h_gamma, np.eye(2))
                     + np.kron(np.eye(len(cell.sites)), spin_orbit))
so_t2 = so_levels[2 * t2[0]:2 * t2[0] + 6]
so_steps = np.sort(np.diff(so_t2))
assert so_steps[-2] < 1e-8 and so_steps[-1] > 1e-5


def neighbour_hopping(K):
    v = np.zeros_like(h_gamma)
    for p, q in itertools.combinations(range(4), 2):
        d = (BONDS[q] - BONDS[p]).astype(float)
        i, j = cell.near[p], cell.near[q]
        block = hopping(d) * np.exp(2j * np.pi * (K @ d) / cell.edge)
        v[5*i:5*i+5, 5*j:5*j+5] = block
        v[5*j:5*j+5, 5*i:5*i+5] = block.conj().T
    return v


shift_t2 = character(vec_g[:, t2], neighbour_hopping(GAMMA)) / 3
v_q = neighbour_hopping(QUARTER)
shift_split = (character(vec_q[:, a1_state], v_q)
               - character(vec_q[:, e_states], v_q) / 2)
EPS_R = 12.0                       # rough dielectric constant
distance = A_NM / np.sqrt(2)
repulsion = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * distance * 1e-9)
thermal = const.k * 300 / const.e

# ---------- output ----------
print(f"Lattice constant (rough input): {A_NM:.3f} nm")
print(f"Onsite energies s, p, s*: {E_S:.2f}, {E_P:.4f}, {E_X:.2f} eV")
print(f"Hoppings ss, sp, s*p: {SS:.2f}, {SP:.2f}, {XP:.2f} eV")
print(f"Hoppings pp-sigma, pp-pi: {PPS:.2f}, {PPP:.2f} eV")
print(f"Host gap: {gap:.3f} eV")
print("Little-group orders, simple cubic Gamma, quarter, corner:", orders[:3])
print("Little-group orders, fcc quarter, bcc P:", orders[3:])
print("Multiplicities of a1, a2, e at quarter:", [int(round(x)) for x in mult])
for trace, name in ((3, "identity"), (0, "C3"), (1, "mirror")):
    x, y = measured[trace]
    print(f"Eigenvector characters a1, e for {name}: {x + 0:.3f}, {round(y, 6) + 0:.3f}")
print(f"Random Wannier model: w = {w_random:.5f}, a1-e = {split_random:.5f} (arb. units)")
print("Sites | L (nm) | t2 Gamma | a1 quarter | e quarter | a1-e (eV)")
for n, (count, g, a1, e) in table.items():
    print(f"{count:5d} | {n*A_NM:.3f} | {g:.4f} | {a1:.4f} | {e:.4f} | {a1-e:+.5f}")
print(f"Change of Gamma t2, 4096 to 8000 sites: {table[10][1]-table[8][1]:+.5f} eV")
print(f"Change of a1-e, 4096 to 8000 sites: {splits[10]-splits[8]:+.5f} eV")
print(f"Weighted quarter mean, 64 sites: {(table[2][2]+2*table[2][3])/3:.4f} eV")
print(f"Scaled splitting -(a1-e)/12 (not w), 64 sites: {-splits[2]/12*1000:.2f} meV")
print(f"a1-e at simple cubic corner, 64 sites: {abs(corner_a1-corner_e):.6f} eV")
print(f"a1-e at bcc P, {bcc_sites} sites: {abs(bcc_a1-bcc_e):.6f} eV")
print(f"a1-e at fcc quarter, {fcc_sites} sites: {fcc_a1-fcc_e:+.4f} eV")
print(f"Neutral filling at quarter, a1: {occ_q[a1_state[0]]:.2f} electrons")
print(f"Neutral filling at quarter, each e state: {occ_q[e_states[0]]:.2f} electrons")
print("Forces below: band part, outward, 64-site cell")
print(f"One quarter point, [111] neighbour: {force_one[0]:.3f} eV/nm")
print(f"One quarter point, each other neighbour: {force_one[1]:.3f} eV/nm")
print(f"Trigonal difference, neutral: {trig_neutral:+.3f} eV/nm")
print(f"Trigonal difference, charge 2+: {trig_empty:+.3f} eV/nm")
print(f"Star average, each neighbour: {force_star[0]:.3f} eV/nm")
print(f"Star average, largest difference: {np.ptp(force_star):.1e} eV/nm")
print(f"Gamma, equal t2 filling, each neighbour: {force_gamma[0]:.3f} eV/nm")
for pm in (-10, -1, 1, 10):
    print(f"Gamma a1-e, [111] neighbour moved {pm:+d} pm: {trig[pm]*1000:+.3f} meV")
print(f"Gamma b2-e, pairing by 10 pm per atom: {tetra*1000:+.2f} meV")
print(f"Gamma t2 shift, 10 pm outward breathing: {breathing*1000:+.2f} meV")
print(f"Valence spin-orbit splitting (rough input): {SO_VALENCE*1000:.0f} meV")
print(f"Spin-orbit splitting of t2 at Gamma: {np.ptp(so_t2)*1000:.2f} meV")
print(f"Neighbour hopping, first-order t2 shift: {shift_t2:+.3f} eV")
print(f"Neighbour hopping, first-order change of a1-e: {shift_split:+.3f} eV")
print(f"Dielectric constant (rough input): {EPS_R:.0f}")
print(f"Screened repulsion at {distance:.3f} nm: {repulsion:.3f} eV")
print(f"Thermal energy at 300 K: {thermal*1000:.2f} meV")
print("success")
```

Running it gives:

```
Lattice constant (rough input): 0.543 nm
Onsite energies s, p, s*: -4.20, 1.7067, 6.70 eV
Hoppings ss, sp, s*p: -2.08, 2.48, 2.33 eV
Hoppings pp-sigma, pp-pi: 2.72, -0.72 eV
Host gap: 1.165 eV
Little-group orders, simple cubic Gamma, quarter, corner: [24, 6, 24]
Little-group orders, fcc quarter, bcc P: [6, 24]
Multiplicities of a1, a2, e at quarter: [1, 0, 1]
Eigenvector characters a1, e for identity: 1.000, 2.000
Eigenvector characters a1, e for C3: 1.000, -1.000
Eigenvector characters a1, e for mirror: 1.000, 0.000
Random Wannier model: w = -0.28333, a1-e = 3.39990 (arb. units)
Sites | L (nm) | t2 Gamma | a1 quarter | e quarter | a1-e (eV)
   64 | 1.086 | 0.5737 | 0.4767 | 0.5365 | -0.05977
  216 | 1.629 | 0.5167 | 0.4921 | 0.5116 | -0.01947
  512 | 2.172 | 0.5078 | 0.5018 | 0.5066 | -0.00484
 1728 | 3.258 | 0.5053 | 0.5047 | 0.5051 | -0.00039
 4096 | 4.344 | 0.5050 | 0.5050 | 0.5050 | -0.00004
 8000 | 5.430 | 0.5050 | 0.5050 | 0.5050 | -0.00000
Change of Gamma t2, 4096 to 8000 sites: -0.00002 eV
Change of a1-e, 4096 to 8000 sites: +0.00003 eV
Weighted quarter mean, 64 sites: 0.5165 eV
Scaled splitting -(a1-e)/12 (not w), 64 sites: 4.98 meV
a1-e at simple cubic corner, 64 sites: 0.000000 eV
a1-e at bcc P, 256 sites: 0.000000 eV
a1-e at fcc quarter, 128 sites: -0.0316 eV
Neutral filling at quarter, a1: 2.00 electrons
Neutral filling at quarter, each e state: 0.00 electrons
Forces below: band part, outward, 64-site cell
One quarter point, [111] neighbour: 75.775 eV/nm
One quarter point, each other neighbour: 94.375 eV/nm
Trigonal difference, neutral: -18.600 eV/nm
Trigonal difference, charge 2+: +4.220 eV/nm
Star average, each neighbour: 89.725 eV/nm
Star average, largest difference: 3.1e-13 eV/nm
Gamma, equal t2 filling, each neighbour: 88.694 eV/nm
Gamma a1-e, [111] neighbour moved -10 pm: -74.802 meV
Gamma a1-e, [111] neighbour moved -1 pm: -9.625 meV
Gamma a1-e, [111] neighbour moved +1 pm: +10.054 meV
Gamma a1-e, [111] neighbour moved +10 pm: +116.130 meV
Gamma b2-e, pairing by 10 pm per atom: -2.76 meV
Gamma t2 shift, 10 pm outward breathing: +136.54 meV
Valence spin-orbit splitting (rough input): 40 meV
Spin-orbit splitting of t2 at Gamma: 7.75 meV
Neighbour hopping, first-order t2 shift: +0.599 eV
Neighbour hopping, first-order change of a1-e: -1.464 eV
Dielectric constant (rough input): 12
Screened repulsion at 0.384 nm: 0.313 eV
Thermal energy at 300 K: 25.85 meV
success
```
